\section*{Si-O-Si bending in disiloxane: Hartree-Fock, MP2 and polarisation functions}

\section*{Problem}

Disiloxane, H$_3$Si--O--SiH$_3$, is a small molecule containing an Si--O--Si bridge like those of silica. Let $\theta$ be the Si--O--Si angle and $\rho=\pi-\theta$ the deviation from linearity, in radians inside formulas. The linearisation barrier is
\begin{equation}
B=E(\theta=180^\circ)-\min_\theta E(\theta),
\end{equation}
so that $B=0$ if the minimum is linear.

Compute $E(\theta)$ with Hartree--Fock (HF) and with second-order M\o ller--Plesset theory (MP2), each with and without d functions on Si and O. The polarised basis is def2-SVP without the p functions on hydrogen; the unpolarised basis is the same set without its d functions. Both Si--O lengths equal $r$, which is relaxed at every angle, separately for each method and basis. The SiH$_3$ groups are rigid, with Si--H $=0.148$ nm and O--Si--H $=109.5^\circ$. The molecule keeps $C_{2v}$ symmetry, and the hydrogen of each group lying in the Si--O--Si plane is anti to the far silicon.

\begin{enumerate}
\item[(a)] Construct the relaxed bending curve and the condition for a bent minimum.
\item[(b)] Find how each choice changes the equilibrium angle and the barrier.
\item[(c)] Decide on which atoms the d functions matter more.
\item[(d)] Judge the basis convergence and explain why the HF angle is fragile.
\item[(e)] Compare the barrier with zero-point and thermal energies, and state what follows for amorphous silica.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Energies and the relaxed curve}

\paragraph{The two methods.} HF gives the lowest energy of a single determinant. MP2 adds the second-order energy of the remaining electron repulsion. Single excitations do not contribute, because their coupling to the HF determinant vanishes at the HF minimum (Brillouin's theorem). With spin orbitals, double excitations give
\begin{equation}
E_2=\frac14\sum_{ijab}\frac{|\langle ij||ab\rangle|^2}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b},
\end{equation}
where $i,j$ are occupied, $a,b$ are empty and $\varepsilon$ are orbital energies. For real spatial orbitals write $A=(ia|jb)$ and $X=(ib|ja)$; the antisymmetrised integral is $A-X$, each term surviving only if its spins match. Summed over spins, $A^2$ occurs four times, $X^2$ four times, and the product $AX$ twice, since it needs all spins equal. Hence
\begin{equation}
\tfrac14\left(4A^2+4X^2-2\cdot 2AX\right)=A^2+X^2-AX .
\end{equation}
Exchanging the labels $a$ and $b$ turns $\sum X^2$ into $\sum A^2$ with the same denominator, so that
\begin{equation}
E_2=\sum_{ijab}\frac{(ia|jb)\,[\,2(ia|jb)-(ib|ja)\,]}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b},
\end{equation}
now over spatial orbitals. Of the 21 occupied orbitals, 11 are cores (five per Si, one on O) and are left uncorrelated; 10 are correlated.

The repulsion integrals are density-fitted: orbital products are expanded in an auxiliary basis. This was tested on the Si--O--H bend of silanol, H$_3$SiOH, in the polarised basis. The difference $E(180^\circ)-E(140^\circ)$ is 240.70 meV (HF) and 253.52 meV (MP2) with fitted integrals, against 240.77 and 253.81 meV with four-index integrals.

\paragraph{Symmetry of the bend.} In the linear molecule the two SiH$_3$ groups are eclipsed, and a rotation by $120^\circ$ about the axis leaves it unchanged. A term linear in the two-component bending displacement would need a preferred transverse direction, which this symmetry forbids. The quadratic term must be isotropic. A cubic term is allowed and, in the chosen plane, is proportional to $\rho^3$.

\paragraph{The surface.} Let $u=(r_0/r)^2-1$, with $r_0=0.169$ nm without d functions and $0.165$ nm with them. The energy is represented by
\begin{align}
E(\rho,u)&=f(\rho)+g(\rho)u+ku^2,\\
f&=c_0+c_2\rho^2+c_3\rho^3+c_4\rho^4,\\
g&=g_0+g_2\rho^2+g_4\rho^4 .
\end{align}
Four energies at $r_0$, for $\theta=180^\circ,160^\circ,140^\circ,120^\circ$, fix $f$, because $u=0$ there. Two more at $140^\circ$, with $r=r_0\pm0.004$ nm, fix $k$ and $g(140^\circ)$. One at $180^\circ$ with $r_0-0.004$ nm and one at $120^\circ$ with $r_0+0.004$ nm complete $g$. Besides the truncation of the series in $\rho$ and $u$, the approximation is that $k$ is the same at all angles.

Relaxing the bond means $\partial E/\partial u=g+2ku=0$, so $u^*=-g/(2k)$. Substitution gives
\begin{equation}
E_{\rm rel}(\rho)=f-\frac{g^2}{2k}+\frac{g^2}{4k}=f-\frac{g^2}{4k}.
\end{equation}
This is a minimum because $k>0$. Since $g^2=g_0^2+2g_0g_2\rho^2+\dots$, the curvature at linearity is
\begin{equation}
K=\left.\frac{d^2E_{\rm rel}}{d\rho^2}\right|_{0}=2\left(c_2-\frac{g_0g_2}{2k}\right).
\end{equation}
If $K<0$, the linear form is a maximum along the bend and the minimum must be bent. If $K>0$, it is a local minimum, and the rest of the curve must be inspected for a lower one.

The surfaces were tested against direct HF and MP2 energies at points not used in the fits: $150^\circ$ in both bases and $180^\circ$ in the polarised one, at the relaxed MP2 bond lengths. The largest error is 0.39 meV. No unused point at a smaller angle was tested, so the energies quoted below for $120^\circ$ are less certain than their last digit suggests.

\subsection*{(b) Angles and barriers}

The relaxed energies relative to $180^\circ$ are in meV, and $K$ is in meV/rad$^2$. The tabulated $K$ is the curvature of the fitted surface, whose points are $20^\circ$ apart and whose cubic coefficient also absorbs higher even powers of $\rho$. Direct energy differences within $20^\circ$ of linearity give 12 instead of 47 meV/rad$^2$ for polarised HF, and $-281$ instead of $-267$ meV/rad$^2$ for polarised MP2. Without d functions they give 786 instead of 840 meV/rad$^2$ for HF and 221 instead of 255 meV/rad$^2$ for MP2. The signs are unchanged.

\begin{center}
\begin{tabular}{lrrrrrr}
\hline
Level & $160^\circ$ & $140^\circ$ & $120^\circ$ & $\theta_e$ & $B$ & $K$\\
\hline
HF, no d & 47.8 & 206.2 & 564.4 & $180^\circ$ & 0 & 840\\
MP2, no d & 15.4 & 88.1 & 315.4 & $180^\circ$ & 0 & 255\\
HF, with d & 2.7 & 42.5 & 237.2 & $180^\circ$ & 0 & 47\\
MP2, with d & $-14.2$ & $-23.5$ & 76.8 & $145.1^\circ$ & 26.1 & $-267$\\
\hline
\end{tabular}
\end{center}

In this small basis, neither d functions alone nor correlation alone bends the molecule. Together they move the minimum from $180^\circ$ to $145^\circ$ and create a barrier of 26 meV (2.5 kJ/mol).

Angles and barriers hide the progress made while the minimum is still linear. A quantity that shows it is
\begin{equation}
W=E_{\rm rel}(180^\circ)-E_{\rm rel}(140^\circ),
\end{equation}
which is positive when the $140^\circ$ form is lower than the linear one. Adding d functions changes $W$ by
\begin{align}
\text{HF:}\quad &-42.5-(-206.2)=+163.7\ \text{meV},\\
\text{MP2:}\quad &23.5-(-88.1)=+111.6\ \text{meV}.
\end{align}
Passing from HF to MP2 changes it by
\begin{align}
\text{no d:}\quad &-88.1-(-206.2)=+118.1\ \text{meV},\\
\text{with d:}\quad &23.5-(-42.5)=+66.0\ \text{meV}.
\end{align}
Both choices favour bending, but their effects do not add. The interaction is $66.0-118.1=-52.1$ meV. Simple addition would have predicted $W=-206.2+163.7+118.1=75.6$ meV, three times the computed 23.5 meV.

The bond responds as well. At the MP2 level with d functions, $r$ grows from 0.1653 nm at $180^\circ$ to 0.1667 nm at $140^\circ$. Without d functions the corresponding lengths are 0.1687 and 0.1712 nm.

\subsection*{(c) Where the d functions act}

To separate the direct effect of the basis from that of a changed bond length, $r$ is now held at 0.165 nm at both angles. The values of $W$ in meV are

\begin{center}
\begin{tabular}{lrr}
\hline
d functions & HF & MP2\\
\hline
none & $-243.6$ & $-162.6$\\
on O & $-64.0$ & $-16.8$\\
on Si & $-140.3$ & $-49.4$\\
on both & $-35.2$ & $13.6$\\
\hline
\end{tabular}
\end{center}

Starting from no d functions, the oxygen set raises $W$ by 179.6 meV in HF and 145.8 meV in MP2. The two silicon sets together raise it by 103.3 and 113.2 meV. Oxygen therefore matters more. At this fixed bond length MP2 gives $W>0$ only when both elements carry d functions, but this changes once the bonds relax. Oxygen d functions alone then give $W\simeq-46$ meV in HF and $+21$ meV in MP2, close to the $-42.5$ and $23.5$ meV found with both sets. Silicon d functions alone give about $-144$ and $-30$ meV.

The joint effect, 208.4 meV in HF and 176.2 meV in MP2, is smaller than the sum of the separate ones, 282.9 and 259.0 meV. A plausible reason, not tested here, is that functions on one atom partly make up for those missing on its neighbour.

The joint effect at fixed $r$ is also larger than the relaxed values of part (b), 163.7 and 111.6 meV. The difference comes mainly from the unpolarised basis, whose bonds are longer than 0.165 nm when free: relaxing them raises $W$ from $-243.6$ to $-206.2$ meV in HF and from $-162.6$ to $-88.1$ meV in MP2.

\subsection*{(d) Convergence and the fragile HF angle}

The small basis was replaced by def2-TZVP on Si and O, with hydrogen unchanged, at $180^\circ$, $160^\circ$ and $140^\circ$. The bond lengths were those of the polarised MP2 curve, for both methods. The change relative to the small basis was written as $a\rho^2+b\rho^4$ and added to the curve.

\begin{center}
\begin{tabular}{lrr}
\hline
Level & $\theta_e$ & $B$ (meV)\\
\hline
HF, small basis & $180.0^\circ$ & 0.0\\
HF, TZ & $164.1^\circ$ & 0.7\\
MP2, small basis & $145.1^\circ$ & 26.1\\
MP2, TZ & $145.9^\circ$ & 18.9\\
\hline
\end{tabular}
\end{center}

The MP2 angle moves by $0.8^\circ$, while its barrier falls by 7.2 meV, or 28\% of the small-basis value. The HF angle moves by $16^\circ$, although its barrier changes by less than 1 meV.

This contrast follows from the shape of the curve near linearity. As a first model, neglect the cubic term and those beyond fourth order, and write
\begin{equation}
E_{\rm rel}-E_{\rm rel}(0)\simeq\tfrac12K\rho^2+\tfrac14Q\rho^4,\qquad Q>0 .
\end{equation}
The stationary points satisfy $\rho(K+Q\rho^2)=0$. For $K>0$ only $\rho=0$ remains. For $K<0$ the minimum lies at
\begin{equation}
\rho_e^2=-\frac KQ .
\end{equation}
Inserting $Q\rho_e^2=-K$ in the energy gives the barrier,
\begin{equation}
B=-\tfrac12K\rho_e^2-\tfrac14Q\rho_e^4=-\tfrac12K\rho_e^2+\tfrac14K\rho_e^2=-\tfrac14K\rho_e^2 .
\end{equation}
The angle varies as $\sqrt{-K}$, with the unbounded slope $d\rho_e/dK=-1/(2Q\rho_e)$ as $\rho_e\to0$. The barrier varies as $K^2/(4Q)$ and is insensitive there.

Two limits can be compared with the numbers. For polarised MP2, $\rho_e=34.9^\circ=0.609$ rad, and the formula gives $B\simeq267\times0.371/4=24.8$ meV, against 26.1 meV from the full curve. On the linear side, HF without d functions at $160^\circ$ should cost about $\tfrac12\times786\times(0.349)^2=48$ meV, with the curvature from direct energy differences, against 47.8 meV.

Polarised HF lies close to the border $K=0$: direct energy differences in the small basis give $K\simeq12$ meV/rad$^2$. Neglecting the cubic term is justified there. Bending the molecule the opposite way, so that the in-plane hydrogens are syn instead of anti to the far silicon, changes the HF energy at $160^\circ$ by only 0.3 meV. This corresponds to a cubic coefficient of about $-3$ meV/rad$^3$.

The quartic model then shows how fragile the angle is. Take $Q\simeq600$ meV/rad$^4$, the small-basis HF value with relaxed bonds, from direct energies within $20^\circ$ of linearity. If $K$ fell from 12 to $-50$ meV/rad$^2$, the minimum would move from $180^\circ$ to $\rho_e=\sqrt{50/600}=0.29$ rad, or $\theta_e\simeq163^\circ$, while the barrier would be only $50^2/(4\times600)\simeq1.0$ meV. A modest change of curvature is thus enough to bend the molecule by many degrees. The fitted surface does not fix the curvature to better than a few tens of meV/rad$^2$, so the HF angle in the table is itself uncertain. Because 0.7 meV is comparable with the surface error of 0.39 meV, and the TZ bonds were not relaxed (for HF they would shorten by about 0.004 nm, which lowers $E(180^\circ)-E(146^\circ)$ by 1.7 meV, in favour of linearity), the supported statement is that the polarised HF curve is nearly flat around linearity. Its equilibrium angle is not a well-determined quantity at this accuracy.

For MP2 the best values obtained here are $\theta_e\simeq146^\circ$ and $B\simeq19$ meV (1.8 kJ/mol), on small-basis bond lengths. Relaxing the bonds in the TZ basis shortens them by about 0.002 nm, to 0.163 nm at $180^\circ$ and 0.164 nm at $146^\circ$, and lowers $E(180^\circ)-E(146^\circ)$ by 0.8 meV, to about 18 meV. One enlargement of the basis does not bound the remaining error, and MP2 has an error of its own. In the small polarised basis at $r=0.165$ nm, the coupled-cluster method CCSD(T) gives $W=18.1$ meV, against 13.9 meV for MP2, both with four-index integrals. The p functions on hydrogen, absent throughout, lower the small-basis MP2 value of $W$ by about 1.5 meV at the relaxed bond lengths. The unpolarised calculation was not repeated with the larger s and p set, so the d-function effects in (b) and (c) belong to the small basis.

Two constraints on the geometry can be sized in the small polarised basis. Letting the SiH$_3$ groups tilt in the plane at $140^\circ$, with $r=0.165$ nm, adds 2.1 meV to the MP2 value of $W$ and 0.6 meV to the HF value; at $180^\circ$ the tilt vanishes by symmetry. Shortening the bond by 0.002 nm at every angle changes the MP2 value of $W$ by 0.7 meV. The first-order change vanishes because, in this basis, the relaxed path is stationary in $r$. The remaining cost nearly cancels between the two angles: computed directly, it is 15.05 meV at $180^\circ$ (0.1653 to 0.1633 nm) and 14.30 meV at $140^\circ$ (0.1667 to 0.1647 nm).

\subsection*{(e) Zero-point motion, temperature and silica}

Near linearity the bend has two equivalent transverse directions. Treat each SiH$_3$ group as a point of mass $m$. For transverse displacements $y_1,y_2$ of these groups and $y_0$ of oxygen,
\begin{equation}
\rho=\frac{y_1-y_0}{r}+\frac{y_2-y_0}{r}.
\end{equation}
If only the bend carries momentum $p$, each particle has momentum $p\,\partial\rho/\partial y_i$. The kinetic energy per direction is then $\tfrac12Gp^2$ with
\begin{equation}
G=\sum_i\frac1{m_i}\left(\frac{\partial\rho}{\partial y_i}\right)^2=\frac{1}{mr^2}+\frac1{mr^2}+\frac{4}{m_{\rm O}r^2}=\frac2{r^2}\left(\frac1m+\frac2{m_{\rm O}}\right).
\end{equation}
For a state without angular momentum about the axis, the two-dimensional Laplacian leaves
\begin{equation}
H=-\frac{\hbar^2G}{2}\,\frac1\rho\frac{d}{d\rho}\left(\rho\frac{d}{d\rho}\right)+V(\rho).
\end{equation}
Here $V$ is the MP2 TZ curve, taken as equal in all bending directions, with the TZ correction extrapolated below $140^\circ$; $G$ keeps its value at linearity, and the wavefunction is set to zero at $\theta=120^\circ$. The equality of directions is approximate: in the small polarised basis at $r=0.165$ nm, bending to the syn side instead of the anti side costs 1.0 meV more at $150^\circ$ and 5.0 meV more at $140^\circ$ with MP2. For the test potential $\tfrac12\kappa\rho^2$ with $\kappa=2000$ meV/rad$^2$, the numerical level is 31.002 meV, equal to the two-dimensional oscillator value $\hbar\sqrt{\kappa G}$. This also gives $\hbar^2G=31.002^2/2000=0.481$ meV\,rad$^2$.

The lowest level lies 6.6 meV above the minimum and 12.3 meV below the linear form. Point masses omit the rotation of the SiH$_3$ groups. If the groups turn rigidly with the Si--O axes, $\hbar^2G$ falls to 0.380 meV\,rad$^2$ and the level to 5.9 meV above the minimum. The quartic model accounts for the size of the point-mass value. With $\rho_e=34.1^\circ=0.595$ rad, $K\simeq-4\times18.9/0.354=-213$ meV/rad$^2$. The curvature at the minimum is $K+3Q\rho_e^2=-2K\simeq427$ meV/rad$^2$, and half a radial quantum is $\tfrac12\sqrt{427\times0.481}\simeq7.2$ meV.

The molecule thus remains bent in its ground state, but its mean angle is $149^\circ$, about $3^\circ$ wider than the minimum. The curve is softer on the wide side: in the small basis, opening from $145^\circ$ to $180^\circ$ costs 26 meV, whereas closing to $120^\circ$ costs $76.8+26.1=103$ meV.

At 300 K, $k_{\rm B}T=25.9$ meV exceeds the barrier. The classical Boltzmann factor of the linear form relative to the minimum is $e^{-18.9/25.9}\simeq0.48$, so linearity is energetically accessible.

In amorphous silica the Si--O--Si angles are broadly distributed around roughly $140^\circ$--$150^\circ$, and the Si--O length is roughly 0.16 nm. The MP2 angle lies in that range; the small-basis bond length of about 0.166 nm is somewhat long. The solid breaks the assumption of a free bridge, since its silicon atoms carry oxygen neighbours and belong to rings. The effect of the changed neighbours is not computed here. The effect of ring strain can be scaled: with the quartic-model stiffness of 427 meV/rad$^2$, a $5^\circ$ displacement costs only $\tfrac12\times427\times(0.087)^2\simeq1.6$ meV. Weak constraints can therefore shift individual bridges by several degrees, and the molecular minimum does not by itself give the angle distribution of the network.

The choice of level matters on this scale. HF without d functions would charge 206 meV, about $8k_{\rm B}T$ at 300 K, for a $140^\circ$ bridge that polarised MP2 places below the linear one. A bridge potential fitted to those HF energies would favour straight bridges.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Fixed: Si-H 0.148 nm, O-Si-H 109.5 deg
Relaxed E(theta)-E(180) in meV at [180 160 140 120] deg
 HF, no d: [  0.   47.8 206.2 564.4]
 MP2, no d: [  0.   15.4  88.1 315.4]
 HF, d on both: [  0.    2.7  42.5 237.2]
 MP2, d on both: [  0.  -14.2 -23.5  76.8]
Relaxed Si-O length in nm at the same angles
 HF, no d: [0.1661 0.1667 0.1685 0.1714]
 MP2, no d: [0.1687 0.1693 0.1712 0.1745]
 HF, d on both: [0.1636 0.1639 0.1649 0.1666]
 MP2, d on both: [0.1653 0.1657 0.1667 0.1685]
Equilibrium angle, barrier, curvature at 180 deg
 HF, no d: 180.0 deg, 0.0 meV = 0.00 kJ/mol, 840 meV/rad^2
 MP2, no d: 180.0 deg, 0.0 meV = 0.00 kJ/mol, 255 meV/rad^2
 HF, d on both: 180.0 deg, 0.0 meV = 0.00 kJ/mol, 47 meV/rad^2
 MP2, d on both: 145.1 deg, 26.1 meV = 2.52 kJ/mol, -267 meV/rad^2
W = E(180)-E(140), relaxed bonds, meV
 no d: HF -206.2, MP2 -88.1
 d on both: HF -42.5, MP2 23.5
 effect of d: HF 163.7, MP2 111.6
 effect of MP2: no d 118.1, with d 66.0
 interaction -52.1
W at fixed Si-O = 0.165 nm, meV
 no d: HF -243.6, MP2 -162.6
 d on O: HF -64.0, MP2 -16.8
 d on Si: HF -140.3, MP2 -49.4
 d on both: HF -35.2, MP2 13.6
Basis convergence on the polarised MP2 path
 HF small: 180.0 deg, 0.0 meV
 HF TZ: 164.1 deg, 0.7 meV = 0.06 kJ/mol
  shift -15.9 deg, 0.7 meV
 MP2 small: 145.1 deg, 26.1 meV
 MP2 TZ: 145.9 deg, 18.9 meV = 1.82 kJ/mol
  shift 0.8 deg, -7.2 meV
Neglected effects, small polarised basis
 SiH3 tilt adds to W: HF 0.6, MP2 2.1 meV
 Si-O shorter by 0.002 nm changes MP2 W by 0.7 meV
Zero-point bending on the MP2 TZ curve
 level above minimum 6.6 meV, relative to linear -12.3 meV
 mean angle 149.1 deg, minimum 145.9 deg
 kT at 300 K 25.9 meV
Tests
 silanol E(180)-E(140), HF: fitted 240.70, four-index 240.77 meV
 silanol E(180)-E(140), MP2: fitted 253.52, four-index 253.81 meV
 largest surface error at unused points: 0.39 meV
 oscillator level: solver 31.002, formula 31.002 meV
\end{verbatim}
